# Factorising the radial Coulomb Hamiltonian: bound levels and eigenfunctions, part 2

One spinless, non-relativistic electron moves in the field of a fixed point nucleus of charge $Ze$, and its bound levels are sought by factorising the radial Hamiltonian. Units are Hartree atomic units, $\hbar=m_e=e^2/4\pi\varepsilon_0=1$ (bohr, hartree); $Z>0$ unless stated; a prime means $d/dr$. With $\psi=r^{-1}u(r)\,Y_{lm}$, $u$ real and $\|u\|^2=\int_0^\infty u^2\,dr$, the equation is $H_lu=Eu$, where

$$H_l=-\frac12\frac{d^2}{dr^2}+\frac{l(l+1)}{2r^2}-\frac Zr,\qquad l=0,1,2,\dots \tag{1}$$

A bound state is a nonzero regular solution, $u=O(r^{l+1})$ at the origin, with finite norm. Each bound level of $H_l$ is simple. The regular solution is $u_{\rm reg}=\sum_{j\ge0}c_jr^{l+1+j}$ with $c_0=1$, $c_1=-Z/(l+1)$.

For a real superpotential $W(r)$,

$$A=\frac1{\sqrt2}\left(\frac d{dr}+W\right),\qquad A^\dagger=\frac1{\sqrt2}\left(-\frac d{dr}+W\right). \tag{3}$$

$$A^\dagger A=\frac12\left(-\frac{d^2}{dr^2}+W^2-W'\right),\qquad AA^\dagger=\frac12\left(-\frac{d^2}{dr^2}+W^2+W'\right). \tag{4}$$

$$\int_a^b v\,Au\,dr-\int_a^b u\,A^\dagger v\,dr=\frac1{\sqrt2}\int_a^b(vu'+uv')\,dr=\frac1{\sqrt2}\big[uv\big]_a^b, \tag{5}$$

The operators in (4) are partners. $A_l$ is built from $W_l$:

$$W_l=\frac Z{l+1}-\frac{l+1}r,\qquad\epsilon_l=-\frac{Z^2}{2(l+1)^2}. \tag{7}$$

$$H_l=A_l^\dagger A_l+\epsilon_l,\qquad H_{l+1}=A_lA_l^\dagger+\epsilon_l. \tag{8}$$

$$A_lH_l=H_{l+1}A_l,\qquad A_l^\dagger H_{l+1}=H_lA_l^\dagger. \tag{9}$$

The solution of $A_l\phi=0$ is the ground state of $H_l$, with energy $\epsilon_l$:

$$\phi_l=N_l\,r^{l+1}e^{-Zr/(l+1)},\qquad N_l^2=\frac{[2Z/(l+1)]^{2l+3}}{(2l+2)!}. \tag{10}$$

Near the origin,

$$A_lu_{\rm reg}=-\frac{\sqrt2\,(E-\epsilon_l)}{2l+3}\,r^{l+2}+O(r^{l+3}). \tag{11}$$

$$A_l^\dagger r^{l+2}=\frac1{\sqrt2}\left[-(l+2)-(l+1)\right]r^{l+1}+O(r^{l+2})=-\frac{2l+3}{\sqrt2}\,r^{l+1}+O(r^{l+2}), \tag{12}$$

In the free example, $Z=0$, $A_0$ carries $\sin kr$ into a free p wave. For a bound state with $E<0$,

$$\|A_lu\|^2=(E-\epsilon_l)\,\|u\|^2. \tag{13}$$

Hence $E\ge\epsilon_l$, and $A_lu$ is zero or a bound state of $H_{l+1}$ at the same $E$.

The remainders are $R_l=\epsilon_{l+1}-\epsilon_l=\frac{Z^2(2l+3)}{2(l+1)^2(l+2)^2}$. The ladder states

$$w_{l,k}=A_l^\dagger A_{l+1}^\dagger\cdots A_{l+k-1}^\dagger\,\phi_{l+k}=r^{l+1}P_k(r)\,e^{-Zr/n},\qquad n=l+k+1,$$

are bound states of $H_l$. $P_k$ is a polynomial of degree $k$ with positive leading coefficient, and $P_k(0)$ has sign $(-1)^k$. Their energies are

$$E_n=\epsilon_{n-1}=-\frac{Z^2}{2n^2},\qquad n=l+1,\ l+2,\dots \tag{15}$$

One step acts on one term as

$$\sqrt2A_j^\dagger\,r^me^{-Zr/n}=\left[-(m+j+1)\,r^{m-1}+Z\left(\frac1n+\frac1{j+1}\right)r^m\right]e^{-Zr/n}, \tag{16}$$

## 6. No level is missed

The construction shows that the levels (15) exist. That there are no others takes two arguments, one for each sign of the energy.

**No bound state with $E\ge0$.** Write the equation as $u''=-pu$ with $p=2E+2Z/r-l(l+1)/r^2$, and choose $r_0>l(l+1)/Z$ with $r_0>0$. For $r\ge r_0$ three things hold: $p\ge Z/r>0$, because $l(l+1)/r^2\le Z/r$; $p'=-2Z/r^2+2l(l+1)/r^3<0$; and $p$ is bounded by $p(r_0)$. Define $F=u^2+u'^2/p$. Then

$$F'=2uu'+\frac{2u'u''}p-\frac{p'u'^2}{p^2}=-\frac{p'u'^2}{p^2}\ge0,$$

since the first two terms cancel by the equation. So $F\ge F(r_0)$, and $F(r_0)>0$ because a solution with $u(r_0)=u'(r_0)=0$ vanishes everywhere. Multiplying by $p$,

$$pu^2+u'^2\ \ge\ F(r_0)\,\frac Zr,$$

whose right side has a divergent integral. Suppose $u$ had finite norm. Then $\int pu^2$ is finite since $p$ is bounded. Integration by parts gives $\int_{r_0}^bu'^2dr=[uu']_{r_0}^b+\int_{r_0}^bpu^2dr$, so if $\int u'^2$ diverged, $uu'=\tfrac12(u^2)'$ would tend to $+\infty$ and $u^2$ could not be integrable. Thus both terms on the left have finite integrals, which contradicts the inequality. Solutions with $E\ge0$ are not normalisable; they are the scattering states, on which (9) and (11) still act as in the free example, and they are not treated further here.

**Every bound state with $E<0$ is on the ladder.** Let $u_0$ be a bound state of $H_l$ with $E<0$, and define $u_{j+1}=A_{l+j}u_j$. By section 4, each $u_j$ that is not zero is a bound state of $H_{l+j}$ with the same $E$, and so obeys $E\ge\epsilon_{l+j}$. But $\epsilon_{l+j}$ rises to zero as $j$ grows, and it exceeds the fixed negative $E$ once $(l+j+1)^2>Z^2/2|E|$. The sequence must therefore end. Let $u_k$ be its last nonzero member, so $A_{l+k}u_k=0$. Then $u_k\propto\phi_{l+k}$, and $H_{l+k}u_k=\epsilon_{l+k}u_k$ forces $E=\epsilon_{l+k}$. This is (15). Since the level is simple, $u_0$ is a multiple of $w_{l,k}$.

The bound spectrum of $H_l$ is therefore exactly the set (15), and the bound spectrum of $H_{l+1}$ is that of $H_l$ with the lowest level removed.

*Check by the virial relation.* For a normalised ladder state $u$, the scaled function $u_\lambda(r)=\sqrt\lambda\,u(\lambda r)$ keeps unit norm. Changing variables to $\lambda r$, the kinetic and centrifugal terms, together called $T$, scale as $\lambda^2$ and the Coulomb term $V$ as $\lambda$, so the mean energy is $\lambda^2\langle T\rangle+\lambda\langle V\rangle$. Its derivative at $\lambda=1$ is $2\int(\partial_\lambda u_\lambda)H_lu\,dr=2E\int(\partial_\lambda u_\lambda)\,u\,dr=E\,\partial_\lambda\|u_\lambda\|^2=0$, the boundary terms vanishing for a polynomial times a decaying exponential that is zero at the origin. Hence $2\langle T\rangle+\langle V\rangle=0$, and with $E=\langle T\rangle+\langle V\rangle$ this gives $\langle V\rangle=2E$ and $E=-\langle T\rangle$, consistent with the negative sign of every level. The program tests $\langle V\rangle=2E$ on numerical eigenvectors.

*Check by reversing the charge.* For $Z<0$ the identities (8) and (9), equations (11) to (13), the inequality $E\ge\epsilon_l$ and the mapping of bound states by $A_l$ still hold, so the descent from a state with $E<0$ would again end on $\phi_{l+k}$. That function now grows as $e^{+|Z|r/n}$ and has no finite norm, so no negative level exists, in agreement with $T$ and $V$ being both positive. The numbers $\epsilon_l$ are unchanged by the sign of $Z$, which shows that they become energies through the normalisability of (10) and not through the algebra alone. For $Z=-2$, $l=0$, the lowest eigenvalue on the grid of section 9 is positive, $0.02756$ hartree; it belongs to the finite box and is not a level of the unconfined problem.

## 7. Eigenfunctions, nodes and degeneracy

**Normalisation.** Let $v$ be a ladder state of $H_{j+1}$ with energy $E_n$. In (5) take $A_j^\dagger v$ as the function called $u$. The boundary product behaves as $r^{2j+3}$ at the origin and decays exponentially, so

$$\|A_j^\dagger v\|^2=\int v\,A_jA_j^\dagger v\,dr=(E_n-\epsilon_j)\,\|v\|^2 .$$

Dividing by the square root at every step gives normalised functions,

$$u_{nl}=\frac{A_l^\dagger A_{l+1}^\dagger\cdots A_{n-2}^\dagger\,\phi_{n-1}}{\sqrt{\prod_{j=l}^{n-2}(E_n-\epsilon_j)}},\qquad u_{n,n-1}=\phi_{n-1}. \tag{17}$$

Every factor is positive because $j\le n-2$. One step of (17) reads $A_l^\dagger u_{n,l+1}=\sqrt{E_n-\epsilon_l}\,u_{nl}$. Applying $A_l$ and using $A_lA_l^\dagger u_{n,l+1}=(E_n-\epsilon_l)u_{n,l+1}$ gives the reverse step,

$$A_lu_{nl}=\sqrt{E_n-\epsilon_l}\;u_{n,l+1}. \tag{18}$$

**Nodes.** Since $\phi_l'=-W_l\phi_l$, we have $(\phi_lv)'=\phi_l(v'-W_lv)$, that is

$$A_l^\dagger v=-\frac{(\phi_lv)'}{\sqrt2\,\phi_l}.$$

Suppose $v=u_{n,l+1}$ has $k-1$ zeros in $0<r<\infty$. The product $\phi_lv$ vanishes at these, at the origin and at infinity, which bound $k$ intervals. By Rolle's theorem the derivative vanishes at least once inside each, so $u_{nl}$ has at least $k$ zeros, and they interlace with those of $u_{n,l+1}$. The polynomial $P_k$ has degree $k$ and so at most $k$ zeros. The induction starts from $\phi_{n-1}$, which has none, and $u_{nl}$ has exactly $k=n-l-1$ nodes.

**Sign.** With convention (17), $u_{nl}$ is positive at large $r$ and has sign $(-1)^k$ near the origin. The level is simple, so the normalised eigenfunction that is positive near the origin, which is the form written with associated Laguerre polynomials, equals $(-1)^ku_{nl}$. For all fifteen states with $n\le5$ and $Z=2$ the program tests the eigenvalue equation symbolically, the unit norm by quadrature, the node count from the roots of $P_k$, and the equality with $(-1)^k$ times the Laguerre form.

**Degeneracy.** By (15) the level $E_n$ occurs once in each of $H_0,\dots,H_{n-1}$ and in no $H_l$ with $l\ge n$. Each $l$ carries $2l+1$ values of $m$, so without spin the number of states is $\sum_{l=0}^{n-1}(2l+1)=n(n-1)+n=n^2$.

## 8. Which potentials allow this

Any central potential $V(r)$ with a nodeless ground state $\phi$ in channel $l$ can be factorised, with $W=-\phi'/\phi$: then $W^2-W'=\phi''/\phi$, which the radial equation identifies with $2(V-\epsilon)+l(l+1)/r^2$. What is special to the Coulomb case is that the partner is the next radial Hamiltonian of the same potential. By (4) the partner exceeds the original by $W'$, while $H_{l+1}-H_l=[(l+1)(l+2)-l(l+1)]/2r^2=(l+1)/r^2$. Requiring agreement up to a constant $c$ gives $W'=(l+1)/r^2+c$, so $W=a+cr-(l+1)/r$, and

$$V=\epsilon+\frac{W^2-W'}2-\frac{l(l+1)}{2r^2}=\frac{c^2r^2}2+ac\,r-\frac{a(l+1)}r+\text{constant}.$$

The numbers $a$ and $c$ may depend on $l$, but $V$ may not, so $c^2$, $ac$ and $a(l+1)$ must each be the same for all $l$. If $c=0$, then $a=Z/(l+1)$ and $V$ is the Coulomb potential. If $c\ne0$, fixed $c^2$ and $ac$ fix $|a|$, and fixed $a(l+1)$ then forces $a=0$, which is the isotropic oscillator. In that case $AA^\dagger+\epsilon=H_l+W'=H_{l+1}+c$, so the excited levels of $H_l$ are the levels of $H_{l+1}$ raised by $c$, and they do not coincide with them; only $c=0$ gives equal energies for neighbouring $l$. For any other central potential, a screened Coulomb potential for instance, the partner of $H_l$ cannot equal $H_{l+1}$ up to a constant for every $l$. A partner still exists, built from $W=-\phi'/\phi$, and the construction can be repeated on it, but the operators so obtained are not the radial Hamiltonians $H_{l+1},H_{l+2},\dots$ of the same potential, so this chain does not tie the levels of all neighbouring $l$ together.

A finite nuclear mass $M$ stays within the scheme. The relative motion has the kinetic and centrifugal terms of (1) divided by the reduced mass $\mu=m_eM/(m_e+M)$, in units of $m_e$. Substituting $r=\rho/\mu$ multiplies those terms by $\mu^2/\mu=\mu$ and the Coulomb term by $\mu$, so the Hamiltonian is $\mu$ times (1) in the variable $\rho$, and every energy is multiplied by $\mu/m_e$.

## 9. Worked example: the $n=3$ states of He⁺

The level of theory is the non-relativistic Schrödinger equation with a fixed point nucleus, $Z=2$. From (7),

$$W_0=2-\frac1r,\qquad W_1=1-\frac2r,\qquad W_2=\frac23-\frac3r,$$

in inverse bohr, and $\epsilon_0=-2$, $\epsilon_1=-\tfrac12$, $\epsilon_2=-\tfrac29=-0.222222$ hartree. The remainders are $R_0=4\cdot3/(2\cdot1\cdot4)=\tfrac32$ and $R_1=4\cdot5/(2\cdot4\cdot9)=\tfrac5{18}=0.277778$ hartree. The third s level is

$$E_3=\epsilon_0+R_0+R_1=-2+1.5+0.277778=-0.222222\ \text{hartree},$$

equal to $\epsilon_2$.

**3d.** This is the zero mode $\phi_2$, with decay rate $Z/3=0.666667$ bohr$^{-1}$ and $N_2=\sqrt{(4/3)^7/6!}=0.102004$ bohr$^{-7/2}$:

$$u_{3d}=0.102004\,r^3e^{-2r/3}.$$

**3p.** Rule (16) with $j=1$, $m=3$ has the factors $-(3+2)=-5$ and $2\left(\tfrac13+\tfrac12\right)=\tfrac53$, so $\sqrt2A_1^\dagger$ turns $r^3$ into $\tfrac53r^3-5r^2$. The norm factor is $\sqrt{E_3-\epsilon_1}=\sqrt{0.277778}=0.527046$. The coefficients here and for 3s are evaluated with the unrounded $N_2$; the six-decimal value written in the formulas changes the last digit by up to seven units. They are

$$\frac{0.102004\times\frac53}{\sqrt2\times0.527046}=0.228089,\qquad\frac{0.102004\times(-5)}{\sqrt2\times0.527046}=-0.684267,$$

so $u_{3p}=r^2(0.228089\,r-0.684267)\,e^{-2r/3}$, with its node where $\tfrac53r=5$, at $r=3.0000$ bohr.

**3s.** Rule (16) with $j=0$ has the factors $-(m+1)$ and $2\left(\tfrac13+1\right)=\tfrac83$. The term $\tfrac53r^3$ gives $-\tfrac{20}3r^2+\tfrac{40}9r^3$, and the term $-5r^2$ gives $+15r-\tfrac{40}3r^2$. The sum is $\tfrac{40}9r^3-20r^2+15r$. Two factors of $\sqrt2$ have been pulled out, and the new norm factor is $\sqrt{E_3-\epsilon_0}=\sqrt{1.777778}=1.333333$, so each coefficient is multiplied by $0.102004/(2\times0.527046\times1.333333)$:

$$u_{3s}=r\,(0.322567\,r^2-1.451549\,r+1.088662)\,e^{-2r/3}.$$

Multiplying the polynomial by $9/5r$ gives $8r^2-36r+27=0$, with roots $r=(9\mp3\sqrt3)/4$, which are $0.9510$ and $3.5490$ bohr. They lie on either side of the 3p node, as the interlacing of section 7 requires, and the signs near the origin run $+,-,+$ for $k=0,1,2$.

Two checks by hand tie these numbers to section 4. The coefficient $c_1$ of the 3s function is the ratio $-1.451549/1.088662=-1.333333$ from the polynomial plus $-0.666667$ from the exponential, in total $-2=-Z/(l+1)$. And (11) with (18) predicts the $r^2$ coefficient of $u_{3p}$ from the $r$ coefficient of $u_{3s}$:

$$-\frac{\sqrt2\times1.777778\times1.088662}{3\times1.333333}=-0.684267 .$$

**Comparison with a direct diagonalisation.** The program replaces $u''$ in (1) by the three-point difference $(u_{i+1}-2u_i+u_{i-1})/h^2$, whose error on a smooth function is $h^2u''''/12$ at leading order, sets $u=0$ at the origin and at 100 bohr, and diagonalises the tridiagonal matrix for $h=0.004$ and $0.002$ bohr. Halving $h$ divides an $h^2$ error by four, so the combination of four times the fine value minus the coarse value, divided by three, removes it. Nothing of the factorisation enters. All eigenvalues are collected from $-50$ hartree up to the cut $-0.066116$ hartree, which is (15) evaluated at $n=5.5$ and so lies between $E_5$ and $E_6$. The values in hartree are:

| $l$ | levels below the cut |
|---|---|
| 0 | $-2.0000000,\ -0.5000000,\ -0.2222222,\ -0.1250000,\ -0.0800000$ |
| 1 | $-0.5000000,\ -0.2222222,\ -0.1250000,\ -0.0800000$ |
| 2 | $-0.2222222,\ -0.1250000,\ -0.0800000$ |
| 3 | $-0.1250000,\ -0.0800000$ |
| 4 | $-0.0800000$ |
| 5 | none |

Each row is the row above with its lowest entry removed. The program tests that the count is $5-l$ on both grids, which would fail if a level in the window were missing from the ladder, and that the values agree with $\epsilon_l+\sum R_j$ within $10^{-6}$ hartree. The largest absolute difference found is $3.2\times10^{-10}$ hartree. Counting coinciding grid levels with weight $2l+1$ gives the degeneracies $1,4,9,16,25$. The operator $A_l$, with a central difference for the derivative, is also applied to the grid eigenvectors. The squared norm of the image is tested against $E-\epsilon_l$ of (13), and the overlap of the normalised image with the eigenvector of the $l+1$ matrix is tested against one in magnitude, both within $10^{-4}$.

**Main results in other units.** With 1 hartree $=27.211386$ eV, the fixed-nucleus levels are $E_1=-2\times27.211386=-54.42$ eV, $E_2=-13.61$ eV and $E_3=-6.047$ eV. The level $E_2$ equals the fixed-nucleus ground level of hydrogen, because (15) depends only on $Z/n$. The $3\to2$ transition energy is $R_1$ itself, $0.277778$ hartree or $7.559$ eV, and $\lambda=hc/\Delta E$ gives a vacuum wavelength of $164.028$ nm for the fixed nucleus. The helium-4 nucleus gives $\mu/m_e=0.9998629$, which lowers the transition energy by that factor and lengthens the wavelength to $164.028/0.9998629=164.051$ nm. These are values of the model. The orbital speed is of order $Z/n$ in atomic units, or $Z\alpha/n$ in units of $c$ with $\alpha$ the fine-structure constant, so the neglected relativistic corrections are of order $(Z\alpha/n)^2$ relative to the level energy. With $\alpha\approx0.0073$ this estimate is about $5\times10^{-5}$ for $n=2$ and $2\times10^{-5}$ for $n=3$; the actual shifts differ from it by factors between about $1/4$ and $9/4$, depending on the total angular momentum. Since $|E_2|=0.5$ hartree and the transition energy is $0.28$ hartree, the $n=2$ term is about $10^{-4}$ of the transition energy. That is the same order as the mass correction $1-\mu/m_e\approx1.4\times10^{-4}$, so for the real ion the model does not fix the second decimal of the wavelength in nanometres.

The program that performs these tests and its printed output follow.

## Values computed for the example and the checks

```
He+ : Z = 2, fixed nucleus, atomic units
R_l (symbolic) = Z**2*(2*l + 3)/(2*(l + 1)**2*(l + 2)**2) hartree
W_0 = 2 - 1/r /bohr, eps_0 = -2 = -2.000000 hartree
W_1 = 1 - 2/r /bohr, eps_1 = -1/2 = -0.500000 hartree
W_2 = 2/3 - 3/r /bohr, eps_2 = -2/9 = -0.222222 hartree
R_0 = 3/2 = 1.500000 hartree
R_1 = 5/18 = 0.277778 hartree
E_3 = eps_0 + R_0 + R_1 = -2/9 = -0.222222 hartree
E_3 - eps_1 = 5/18 = 0.277778 hartree, sqrt = 0.527046
E_3 - eps_0 = 16/9 = 1.777778 hartree, sqrt = 1.333333
N_3d = 0.102004 bohr^(-7/2), decay rate Z/3 = 0.666667 /bohr
sqrt2 Ad_1 on r^3 e^(-Zr/3): polynomial 5*r**3/3 - 5*r**2
2 Ad_0 Ad_1 on r^3 e^(-Zr/3): polynomial 40*r**3/9 - 20*r**2 + 15*r
u_3d/(r^3 e^(-Zr/3)), coefficients high to low (a.u.): 0.102004
nodes of 3d (bohr): none
u_3p/(r^2 e^(-Zr/3)), coefficients high to low (a.u.): 0.228089, -0.684267
nodes of 3p (bohr): 3.0000
u_3s/(r^1 e^(-Zr/3)), coefficients high to low (a.u.): 0.322567, -1.451549, 1.088662
nodes of 3s (bohr): 0.9510, 3.5490
grid: box 100 bohr, steps 0.004 and 0.002 bohr, cut -0.066116 hartree
n=1: ladder -2.0000000 hartree, degeneracy 1
n=2: ladder -0.5000000 hartree, degeneracy 4
n=3: ladder -0.2222222 hartree, degeneracy 9
n=4: ladder -0.1250000 hartree, degeneracy 16
n=5: ladder -0.0800000 hartree, degeneracy 25
grid l=0 (hartree): -2.0000000 -0.5000000 -0.2222222 -0.1250000 -0.0800000
grid l=1 (hartree): -0.5000000 -0.2222222 -0.1250000 -0.0800000
grid l=2 (hartree): -0.2222222 -0.1250000 -0.0800000
grid l=3 (hartree): -0.1250000 -0.0800000
grid l=4 (hartree): -0.0800000
grid l=5 (hartree): none below cut
largest |grid - ladder| = 3.2e-10 hartree
irregular l=0 solution: E = -8.000000 hartree, u(0) = 0.250000 bohr, norm^2 = 0.034902 bohr^3
Z = -2: lowest grid level in box = 0.02756 hartree
1 hartree = 27.211386 eV
E_1 = -54.4228 eV (fixed nucleus)
E_2 = -13.6057 eV (fixed nucleus)
E_3 = -6.0470 eV (fixed nucleus)
E_3 - E_2 = 0.277778 hartree = 7.5587 eV (fixed nucleus)
3->2 wavelength, fixed nucleus = 164.028 nm
mu/m_e = 0.9998629
3->2 wavelength, reduced mass = 164.051 nm
```
